# The Kane-Swanson slope for a wafer with identical diffused surfaces: verification in Python

```python
"""
Kane-Swanson slope for a wafer with two identical diffused faces.
Result under test: with flat carrier profiles, the surface part of the
inverse effective lifetime has slope 2*J0/(q*ni^2*W) against excess density.
J0: recombination parameter PER FACE (A/cm2); q: elementary charge (C);
ni: intrinsic density (cm^-3); W: wafer thickness (cm).
Inverse lifetime = generation rate / mean excess density, steady state.
All lengths are in cm unless a name says otherwise. Material parameters are
round, rough values in the regime of lightly doped n-type silicon at 300 K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

q = const.e
temperature = 300.0
kT = const.k * temperature
ni = 1.0e10
W = 0.018
half = W / 2
N = 1.0e14
p0 = ni**2 / N
D_amb = 18.0
tau_n, tau_p = 1.0e-3, 1.0e-3
C_n, C_p = 1.0e-30, 1.0e-30
C_a = C_n + C_p
B = 5.0e-15
gap_eV = 1.12
eps = 11.7 * const.epsilon_0

# Diffused n+ layer: minority holes, Auger-limited lifetime
NE, depth = 1.0e19, 0.5e-4
nie2 = 5.0 * ni**2
D_E, S_E, C_E = 1.5, 1.0e3, 4.0e-31
tau_E = 1 / (C_E * NE**2)
L_E = np.sqrt(D_E * tau_E)
s = S_E * L_E / D_E
ch, sh = np.cosh(depth / L_E), np.sinh(depth / L_E)
J0 = q * nie2 / NE * D_E / L_E * (s * ch + sh) / (ch + s * sh)


def layer_J0(surface_excess):
    """Integrate the nonlinear layer from its outer face to the junction;
    return current/(pn/nie^2 - 1) and the matching wafer excess density."""
    minority_eq = nie2 / NE

    def rhs(z, y):
        excess = y[0] * surface_excess
        majority = NE + excess
        pn_excess = majority * (minority_eq + excess) - nie2
        rate = C_E * majority * pn_excess
        return [y[1], depth**2 * rate / (D_E * surface_excess)]

    sol = solve_ivp(rhs, (0, 1), [1.0, S_E * depth / D_E],
                    rtol=1e-9, atol=1e-11)
    edge = sol.y[0, -1] * surface_excess
    current = q * D_E * sol.y[1, -1] * surface_excess / depth
    u = (NE + edge) * (minority_eq + edge) / nie2 - 1
    return current / u, np.sqrt(u) * ni


layer_runs = [layer_J0(v) for v in (1e11, 1e13, 1e15)]
layer_dev = max(abs(v[0] / J0 - 1) for v in layer_runs)
assert layer_dev < 2e-3

beta = J0 / (q * ni**2)
slope = 2 * J0 / (q * ni**2 * W)


def srh_inverse(x):
    return (N + p0 + x) / (tau_p * (N + ni + x) + tau_n * (p0 + ni + x))


def auger_inverse(x):
    return (N + p0 + x) * (C_n * (N + x) + C_p * (p0 + x))


def bulk_rate(x):
    return x * (srh_inverse(x) + auger_inverse(x) + B * (N + p0 + x))


def no_bulk(x):
    return 0.0 * x


def wafer(center, diffusivity, bulk):
    """Solve the half wafer for a given midplane excess density.
    Return mean excess, inverse effective lifetime, edge excess."""
    def integrate(G):
        def rhs(y, v):
            return [v[1], (bulk(v[0]) - G) / diffusivity, v[0]]
        return solve_ivp(rhs, (0, half), [center, 0.0, 0.0],
                         method="DOP853", rtol=1e-10, atol=1e4).y[:, -1]

    def mismatch(G):
        edge, gradient, _ = integrate(G)
        pn_ratio = (N + edge) * (p0 + edge) / ni**2
        return diffusivity * gradient + J0 / q * (pn_ratio - 1)

    low = bulk(center)
    high = low + 1.3 * beta * center * (N + center) / half
    G = brentq(mismatch, low, high, xtol=1e6, rtol=1e-12)
    edge, _, integral = integrate(G)
    mean = integral / half
    return mean, G / mean, edge


def local_slope(center, diffusivity, bulk, auger):
    a = wafer(0.98 * center, diffusivity, bulk)
    b = wafer(1.02 * center, diffusivity, bulk)
    ya, yb = a[1] - auger * a[0]**2, b[1] - auger * b[0]**2
    return (yb - ya) / (b[0] - a[0])


# Flat limit: the surface slope is the same at low and high injection
flat_low = local_slope(1e13, 1e6, no_bulk, 0.0)
flat_high = local_slope(1e16, 1e6, no_bulk, 0.0)
assert abs(flat_low / slope - 1) < 1e-4
assert abs(flat_high / slope - 1) < 1e-4

# Separate slope contributions at the reference density
x_ref = 1.0e16
A_srh = tau_p * (N + ni) + tau_n * (p0 + ni)
tau_sum = tau_p + tau_n
srh_slope = (A_srh - tau_sum * N) / (A_srh + tau_sum * x_ref)**2
step = 0.01 * x_ref
srh_fd = (srh_inverse(x_ref + step) - srh_inverse(x_ref - step)) / (2 * step)
assert abs(srh_fd / srh_slope - 1) < 2e-3
auger_extra = N * (2 * C_n + C_p)
auger_fd = (auger_inverse(x_ref + step)
            - auger_inverse(x_ref - step)) / (2 * step) - 2 * C_a * x_ref
assert abs(auger_fd / auger_extra - 1) < 1e-3
diffusion_slope = -4 * beta**2 * x_ref / (3 * D_amb)
predicted = slope + B + srh_slope + auger_extra + diffusion_slope
simulated = local_slope(x_ref, D_amb, bulk_rate, C_a)
assert abs(simulated - predicted) < 1e-3 * slope

# Synthetic measurement and straight-line fits
data = np.array([wafer(c, D_amb, bulk_rate)
                 for c in np.linspace(0.5e16, 1.5e16, 11)])
mean, inverse = data[:, 0], data[:, 1]


def fitted(auger, radiative):
    y = inverse - auger * mean**2 - radiative * mean
    m, c = np.polyfit(mean / 1e16, y, 1)
    return m / 1e16, c


def to_J0(m):
    return m * q * ni**2 * W / 2


fit_raw = fitted(0.0, 0.0)
fit_auger = fitted(C_a, 0.0)
fit_both = fitted(C_a, B)
fit_wrong = fitted(1.1 * C_a, B)
assert abs(to_J0(fit_both[0]) / J0 - 1) < 0.02
assert abs(to_J0(fit_auger[0]) / J0 - 1) > abs(to_J0(fit_both[0]) / J0 - 1)


# Plasma gap narrowing, SI units inside; density is pairs per m^3
def kappa(pairs):
    return np.sqrt(2 * pairs * q**2 / (eps * kT))


def narrowing(pairs):
    return q**2 * kappa(pairs) / (4 * np.pi * eps)


def charging_energy(pairs):
    """Free-energy density from growing all charges from zero to q."""
    def integrand(f):
        charge = f * q
        k = np.sqrt(2 * pairs * charge**2 / (eps * kT))
        potential = -charge * k / (4 * np.pi * eps)
        return 2 * pairs * q * potential / kT / pairs
    return quad(integrand, 0, 1)[0] * kT * pairs


pairs = x_ref * 1e6
h = 1e-3 * pairs
shift_fd = (charging_energy(pairs + h) - charging_energy(pairs - h)) / (2 * h)
assert abs(-shift_fd / narrowing(pairs) - 1) < 1e-5
a_ref = narrowing(pairs) / kT
screen_factor = (1 - a_ref / 2) * np.exp(-a_ref)


def screened_density(n):
    return n * np.exp(-narrowing(n) / kT)


screen_fd = (screened_density(pairs + h)
             - screened_density(pairs - h)) / (2 * h)
assert abs(screen_fd / screen_factor - 1) < 1e-5

# Upper estimate of the relative pn drop across the high-low junction:
# the layer's dopant charge is left out, which puts the whole potential
# step on the wafer side. With that charge the drop there is about 0.1% or less.
psi_E = np.log(NE / x_ref)


def reached(x, y):
    return y[0] - psi_E


reached.terminal = True
start = 1e-4
pb = solve_ivp(lambda x, y: [y[1], np.sinh(y[0]), np.expm1(y[0])],
               (0, 30), [start, start, 0.0], events=reached,
               rtol=1e-10, atol=1e-12)
assert len(pb.y_events[0]) == 1
junction_integral = 2 * (np.sqrt(NE / x_ref) - 1)
assert abs(pb.y_events[0][0][2] / junction_integral - 1) < 1e-4
J_face = J0 * x_ref * (N + x_ref) / ni**2
kappa_cm = kappa(pairs) / 100
junction_drop = J_face / (q * D_E * x_ref) * junction_integral / kappa_cm

T1 = temperature + 1
ni2_ratio = (T1 / temperature)**3 * np.exp(
    gap_eV * q / const.k * (1 / temperature - 1 / T1))
ref = wafer(x_ref, D_amb, bulk_rate)


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Wafer thickness W", W * 1e4, "um")
show("Wafer doping N", N, "cm^-3")
show("Intrinsic density ni", ni, "cm^-3")
show("Ambipolar diffusivity", D_amb, "cm2/s")
show("SRH tau_n", tau_n * 1e3, "ms")
show("SRH tau_p", tau_p * 1e3, "ms")
show("Auger Cn (= Cp)", C_n, "cm6/s")
show("Ambipolar Auger Ca", C_a, "cm6/s")
show("Radiative B", B, "cm3/s")
show("Band gap", gap_eV, "eV")
show("Relative permittivity", eps / const.epsilon_0, "")
show("Layer doping NE", NE, "cm^-3")
show("Layer depth", depth * 1e4, "um")
show("Layer nie^2/ni^2", nie2 / ni**2, "")
show("Layer hole diffusivity", D_E, "cm2/s")
show("Layer outer-face velocity S", S_E, "cm/s")
show("Layer Auger coefficient", C_E, "cm6/s")
show("Layer hole lifetime", tau_E * 1e9, "ns")
show("Layer diffusion length", L_E * 1e4, "um")
show("J0 per face, formula", J0 * 1e15, "fA/cm2")
show("Layer test, top wafer density", layer_runs[-1][1], "cm^-3")
show("Layer test, largest J0 deviation", 100 * layer_dev, "%", ".2g")
show("Kane-Swanson slope", slope, "cm3/s")
show("Flat test low injection, ratio", flat_low / slope, "", ".6f")
show("Flat test high injection, ratio", flat_high / slope, "", ".6f")
show("Reference excess density", x_ref, "cm^-3")
show("Face recombination current there", J_face * 1e3, "mA/cm2")
show("Effective lifetime there", 1e6 / ref[1], "us")
show("Edge/midplane density there", ref[2] / x_ref, "", ".5f")
show("Slope from SRH remainder", srh_slope, "cm3/s", ".3g")
show("Slope from Auger-doping remainder", auger_extra, "cm3/s", ".3g")
show("Slope from finite diffusion", diffusion_slope, "cm3/s", ".3g")
show("Sum of slope contributions", predicted, "cm3/s", ".5g")
show("Slope from wafer solution", simulated, "cm3/s", ".5g")
for i in (0, 5, 10):
    corrected = inverse[i] - C_a * mean[i]**2 - B * mean[i]
    print(f"dn {mean[i]:.4g} cm^-3: 1/tau {inverse[i]:.1f} s^-1, "
          f"corrected {corrected:.1f} s^-1")
show("Fitted J0, no correction", to_J0(fit_raw[0]) * 1e15, "fA/cm2")
show("Fitted J0, Auger removed", to_J0(fit_auger[0]) * 1e15, "fA/cm2")
show("Fitted J0, Auger+radiative removed", to_J0(fit_both[0]) * 1e15,
     "fA/cm2")
show("Fitted slope, both removed", fit_both[0], "cm3/s")
show("Fitted intercept, both removed", fit_both[1], "s^-1")
show("High-injection SRH rate", 1 / tau_sum, "s^-1")
show("Fitted J0, Ca 10% too large", to_J0(fit_wrong[0]) * 1e15, "fA/cm2")
show("ni^2 rise for 1 K, fixed gap", 100 * (ni2_ratio - 1), "%", ".3g")
show("Junction pn drop, upper estimate", 100 * junction_drop, "%", ".2g")
show("Plasma screening length", 1e9 / kappa(pairs), "nm", ".3g")
show("Plasma gap narrowing estimate", narrowing(pairs) / q * 1e3, "meV",
     ".3g")
show("Surface-slope factor from narrowing", screen_factor, "", ".3g")
print("finished without a failed check")
```

It prints:

```
Temperature: 300 K
Wafer thickness W: 180 um
Wafer doping N: 1e+14 cm^-3
Intrinsic density ni: 1e+10 cm^-3
Ambipolar diffusivity: 18 cm2/s
SRH tau_n: 1 ms
SRH tau_p: 1 ms
Auger Cn (= Cp): 1e-30 cm6/s
Ambipolar Auger Ca: 2e-30 cm6/s
Radiative B: 5e-15 cm3/s
Band gap: 1.12 eV
Relative permittivity: 11.7
Layer doping NE: 1e+19 cm^-3
Layer depth: 0.5 um
Layer nie^2/ni^2: 5
Layer hole diffusivity: 1.5 cm2/s
Layer outer-face velocity S: 1000 cm/s
Layer Auger coefficient: 4e-31 cm6/s
Layer hole lifetime: 25 ns
Layer diffusion length: 1.936 um
J0 per face, formula: 22.94 fA/cm2
Layer test, top wafer density: 4.62e+16 cm^-3
Layer test, largest J0 deviation: 0.0027 %
Kane-Swanson slope: 1.591e-13 cm3/s
Flat test low injection, ratio: 1.000000
Flat test high injection, ratio: 1.000000
Reference excess density: 1e+16 cm^-3
Face recombination current there: 23.17 mA/cm2
Effective lifetime there: 425.1 us
Edge/midplane density there: 0.99641
Slope from SRH remainder: -2.47e-16 cm3/s
Slope from Auger-doping remainder: 3e-16 cm3/s
Slope from finite diffusion: -1.52e-15 cm3/s
Sum of slope contributions: 1.6261e-13 cm3/s
Slope from wafer solution: 1.6261e-13 cm3/s
dn 4.997e+15 cm^-3: 1/tau 1390.7 s^-1, corrected 1315.8 s^-1
dn 9.988e+15 cm^-3: 1/tau 2352.6 s^-1, corrected 2103.1 s^-1
dn 1.497e+16 cm^-3: 1/tau 3410.7 s^-1, corrected 2887.4 s^-1
Fitted J0, no correction: 29.2 fA/cm2
Fitted J0, Auger removed: 23.44 fA/cm2
Fitted J0, Auger+radiative removed: 22.72 fA/cm2
Fitted slope, both removed: 1.576e-13 cm3/s
Fitted intercept, both removed: 529 s^-1
High-injection SRH rate: 500 s^-1
Fitted J0, Ca 10% too large: 22.14 fA/cm2
ni^2 rise for 1 K, fixed gap: 16.6 %
Junction pn drop, upper estimate: 0.17 %
Plasma screening length: 28.9 nm
Plasma gap narrowing estimate: 4.26 meV
Surface-slope factor from narrowing: 0.778
finished without a failed check
```
